**Hall factor and apparent hole density in a warped-band model of 4H-SiC**

The Hall density is \(p_H=p/r\), where \(p\) is the true hole density and \(r\) the Hall factor. For in-plane warping \(w\) and \(s=\sqrt{1-w^2}\), the shape part of \(r\) is \(s(9s-8)/(9-8s)^2\); acoustic scattering multiplies it by \(3\pi/8\). The program asserts agreement of the shape formula with a finite-field orbit equation, and of the full factor with direct integration over wave vectors. It also asserts that two sample axial bands, each with two scattering laws, have \(r>1\), and that the neutrality formula and its scaling agree with a root search for the Fermi level. At \(w=0.18\) the output gives \(r=0.773\), so a true density of \(4.01\times10^{16}\ \mathrm{cm^{-3}}\) is read as \(5.18\times10^{16}\ \mathrm{cm^{-3}}\). A fit that assumes \(r=1\) follows the model curve within about 0.5% but returns an acceptor density 43% too high. Letting the warping vanish at the band edge raises \(r\) to 0.880 at 300 K, so the example is an illustration and not a calibration for SiC.

## Check in Python

```python
"""
Result under test: the Hall density is p_H = p/r, with p the true hole density
and r the Hall factor. Axial bands (about the field B) whose in-plane
velocity points outward everywhere have r >= 1 for tau depending on E only, whereas
the sixfold warped band E = kp^2 (1 + w cos 6 phi)/2 + kz^2/2 has
r = r_scatt * s(9s-8)/(9-8s)^2, s = sqrt(1-w^2), for tau depending on E only.
kp, phi: in-plane wave vector and its angle; kz: component along B (c axis).
Energies in the k-space integrals are in units of kT; masses are scaled out.
Acceptors: density NA, compensating donors ND, ionisation energy EA.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, least_squares

KB_EV = const.k / const.e


def shape_formula(w):
    s = np.sqrt(1 - w * w)
    return s * (9 * s - 8) / (9 - 8 * s) ** 2


def k_space_hall(energy, tau, k_max=9.0, mesh=(48, 24, 144)):
    """Weak-field Hall factor by direct integration over k.
    Returns r, density integral, axial moment ratio, smallest k.v in plane."""
    xr, wr = np.polynomial.legendre.leggauss(mesh[0])
    xc, wc = np.polynomial.legendre.leggauss(mesh[1])
    radius = (k_max * (xr + 1) / 2)[:, None, None]
    cosine = ((xc + 1) / 2)[None, :, None]
    phi = (2 * np.pi * np.arange(mesh[2]) / mesh[2])[None, None, :]
    weight = (wr * k_max / 2)[:, None, None] * wc[None, :, None]
    weight = weight * radius ** 2 * 2 * np.pi / mesh[2]
    kp = radius * np.sqrt(1 - cosine ** 2)
    x, y = kp * np.cos(phi), kp * np.sin(phi)
    z = radius * cosine + 0 * phi
    h = 3e-4 * kp
    e0 = energy(x, y, z)
    xp, xm = energy(x + h, y, z), energy(x - h, y, z)
    yp, ym = energy(x, y + h, z), energy(x, y - h, z)
    vx, vy = (xp - xm) / (2 * h), (yp - ym) / (2 * h)
    mxx, myy = (xp - 2 * e0 + xm) / h ** 2, (yp - 2 * e0 + ym) / h ** 2
    mxy = (energy(x + h, y + h, z) - energy(x + h, y - h, z)
           - energy(x - h, y + h, z) + energy(x - h, y - h, z)) / (4 * h ** 2)
    occ, t = weight * np.exp(-e0), tau(e0)
    density = np.sum(occ)
    sxx = np.sum(occ * t * (vx ** 2 + vy ** 2)) / 2
    sxy = np.sum(occ * t ** 2 * (vx ** 2 * myy + vy ** 2 * mxx
                                 - 2 * vx * vy * mxy)) / 2
    kv = x * vx + y * vy
    u = t * kv / kp ** 2
    moment = (np.sum(occ * kv * u ** 2) * np.sum(occ * kv)
              / np.sum(occ * kv * u) ** 2)
    return density * sxy / sxx ** 2, density, moment, kv.min()


def contour_velocity(w, phi):
    g = 1 + w * np.cos(6 * phi)
    k = np.sqrt(2 / g)
    v_rad, v_tan = k * g, -3 * k * w * np.sin(6 * phi)
    vx = v_rad * np.cos(phi) - v_tan * np.sin(phi)
    vy = v_rad * np.sin(phi) + v_tan * np.cos(phi)
    return g, vx, vy


def orbit_hall(w, b, n=241):
    """Finite-field solution on a contour, constant tau = 1, field b.
    Returns the Hall factor and the longitudinal conductivity per hole."""
    phi = 2 * np.pi * np.arange(n) / n
    g, vx, vy = contour_velocity(w, phi)
    j = np.arange(n)
    diff = j[:, None] - j[None, :]
    sine = np.sin(np.pi * diff / n)
    np.fill_diagonal(sine, 1.0)
    deriv = 0.5 * (-1.0) ** diff / sine
    np.fill_diagonal(deriv, 0.0)
    path = np.linalg.solve(np.eye(n) - b * g[:, None] * deriv,
                           np.column_stack([vx, vy]))
    holes_n = np.sum(1 / g)
    sxx = np.sum(vx * path[:, 0] / g)
    sxy = np.sum(vx * path[:, 1] / g)
    return holes_n * sxy / (b * (sxx ** 2 + sxy ** 2)), sxx / holes_n


def turning_steps(w):
    phi = np.linspace(-np.pi / 6, np.pi / 6, 4002)
    _, vx, vy = contour_velocity(w, phi)
    return np.diff(np.unwrap(np.arctan2(vy, vx)))


def warped(w, onset=None):
    """Warped band; with an onset energy the warping vanishes at small k."""
    def energy(x, y, z):
        k2 = x * x + y * y
        amount = w
        if onset is not None:
            q4 = (k2 / (2 * onset)) ** 2
            amount = w * q4 / (1 + q4)
        return k2 / 2 * (1 + amount * np.cos(6 * np.arctan2(y, x))) + z * z / 2
    return energy


def acoustic(e):
    return 1 / np.sqrt(e)


def constant_tau(e):
    return np.ones_like(e)


# ---- shape factor against the orbit equation ----
for w_test in (0.05, 0.10, 0.18, 0.30):
    assert abs(orbit_hall(w_test, 1e-4)[0] - shape_formula(w_test)) < 1e-5
assert abs(orbit_hall(0.01, 1e-4)[0] - (1 - 13 * 0.01 ** 2)) < 1e-5
assert abs(orbit_hall(0.18, 100.0)[0] - 1) < 1e-2
assert turning_steps(0.97 / 17).min() > 0 > turning_steps(1.03 / 17).min()
assert orbit_hall(0.05, 1e-4)[0] < 1  # convex contour, already below one

# ---- two axial bands with outward in-plane velocity: r above one ----
def kane(x, y, z):
    a = 0.3
    return (np.sqrt(1 + 2 * a * (x * x + y * y + z * z)) - 1) / (2 * a)


def axial_mixed(x, y, z):
    return (x * x + y * y) / 2 * (1 + 0.8 * z * z / (1 + z * z)) + z * z / 2


axial_r = []
for band, reach in ((kane, 16.0), (axial_mixed, 9.0)):
    for tau in (constant_tau, acoustic):
        r_ax, _, moment, outward = k_space_hall(band, tau, reach)
        assert outward > 0
        assert abs(r_ax - moment) < 1e-3
        assert r_ax > 1
        axial_r.append(r_ax)

# ---- full warped band with acoustic scattering ----
W = 0.18
R_SCATT = 3 * np.pi / 8
r = R_SCATT * shape_formula(W)
r_fine, density_integral, _, _ = k_space_hall(warped(W), acoustic)
r_coarse = k_space_hall(warped(W), acoustic, mesh=(32, 16, 96))[0]
area_factor = 1 / np.sqrt(1 - W * W)
assert abs(r_fine - r) < 5e-4
assert abs(density_integral / (2 * np.pi) ** 1.5 - area_factor) < 1e-4
assert abs(k_space_hall(warped(0.0), acoustic)[0] - R_SCATT) < 5e-4
w_unity = brentq(lambda a: R_SCATT * shape_formula(a) - 1, 0.01, 0.3)

# ---- rough parameters of an Al-doped 4H-SiC epilayer ----
NA, ND, EA, T0 = 1e18, 1e16, 0.20, 300.0      # cm^-3, cm^-3, eV, K
M_PLANE, M_AXIS, SPIN_G = 0.6, 1.6, 4.0
MU, THICK, CURRENT, FIELD = 80.0, 5e-6, 1e-4, 0.5  # cm2/Vs, m, A, T
m_dos = (M_PLANE ** 2 * M_AXIS) ** (1 / 3)


def band_density(T):
    base = m_dos * const.m_e * const.k * T / (2 * np.pi * const.hbar ** 2)
    return 2 * base ** 1.5 * area_factor * 1e-6


def holes(T, net, nd, ea):
    K = band_density(T) / SPIN_G * np.exp(-ea / (KB_EV * T))
    return 2 * K * net / (nd + K + np.sqrt((nd + K) ** 2 + 4 * K * net))


def holes_from_fermi_level(T, na, nd, ea, nv):
    kt = KB_EV * T

    def charge(ef):
        ionised = na / (1 + SPIN_G * np.exp((ea - ef) / kt))
        return nv * np.exp(-ef / kt) + nd - ionised
    return nv * np.exp(-brentq(charge, 0.0, 1.5, xtol=1e-14) / kt)


for T in (250.0, 300.0, 650.0):
    p_t = holes(T, NA - ND, ND, EA)
    nv = band_density(T)
    assert abs(holes_from_fermi_level(T, NA, ND, EA, nv) / p_t - 1) < 1e-8
    scaled = holes_from_fermi_level(T, NA / r, ND / r, EA, nv / r)
    assert abs(scaled * r / p_t - 1) < 1e-8

p = holes(T0, NA - ND, ND, EA)
v_hall = CURRENT * FIELD * r / (const.e * p * 1e6 * THICK)
p_hall = CURRENT * FIELD / (const.e * v_hall * THICK) * 1e-6
rho = 1 / (const.e * p * MU)
mu_hall = 1 / (const.e * p_hall * rho)

# ---- fit of the temperature curve with the band density held fixed ----
temps = np.linspace(250, 650, 17)
true_curve = holes(temps, NA - ND, ND, EA)


def fit_doping(data):
    def misfit(q):
        model = holes(temps, np.exp(q[0]) * 1e18, np.exp(q[1]) * 1e16, q[2] / 10)
        return np.log(model / data)
    res = least_squares(misfit, [0.2, 0.3, 1.9], xtol=1e-13, ftol=1e-13,
                        gtol=1e-13)
    net, nd = np.exp(res.x[0]) * 1e18, np.exp(res.x[1]) * 1e16
    return net + nd, nd, res.x[2] / 10, np.max(np.abs(res.fun))


control = fit_doping(true_curve)
assert abs(control[0] / NA - 1) < 1e-3
assert abs(control[1] / ND - 1) < 1e-3
assert abs(control[2] - EA) < 1e-5
na_fit, nd_fit, ea_fit, fit_error = fit_doping(true_curve / r)
assert na_fit > NA and ea_fit < EA

# ---- sizes of neglected effects ----
assert abs(k_space_hall(warped(W, 1e-3), acoustic)[0] - r) < 1e-2
assert abs(k_space_hall(warped(W, 1e3), acoustic)[0] - R_SCATT) < 1e-3
ONSET = 0.020  # eV
onset_r = {T: k_space_hall(warped(W, ONSET / (KB_EV * T)), acoustic)[0]
           for T in (150, 300, 600)}
IMPURITY = 0.3  # ionised-impurity rate over acoustic rate at E = kT
r_impurity = k_space_hall(
    warped(W), lambda e: 1 / (np.sqrt(e) + IMPURITY * e ** -1.5))[0]
SHARE, RATIO = 0.3, 1.5  # second band: share of holes, mobility ratio
tiny = 1e-5
sxx2 = (1 - SHARE) + SHARE * RATIO
sxy2 = r * tiny * ((1 - SHARE) + SHARE * RATIO ** 2)
r_two = sxy2 / (tiny * (sxx2 ** 2 + sxy2 ** 2))
assert r_two > r
mobility_unit = orbit_hall(W, 1e-4)[1]
mu_b = MU * 1e-4 * FIELD
shape_lab = orbit_hall(W, mu_b / mobility_unit)[0]
shape_one = orbit_hall(W, 1 / mobility_unit)[0]
shape_ten = orbit_hall(W, 10 / mobility_unit)[0]
spacing = (NA * 1e6) ** (-1 / 3) * 1e9
decay = const.hbar / np.sqrt(2 * m_dos * const.m_e * EA * const.e) * 1e9

print(f"Input NA, ND: {NA:.2e}, {ND:.2e} cm^-3")
print(f"Input EA: {EA:.3f} eV; temperature: {T0:.0f} K")
print(f"Input masses in plane, along c: {M_PLANE}, {M_AXIS} m_e")
print(f"Acceptor degeneracy: {SPIN_G:.0f}")
print(f"Input drift mobility: {MU:.1f} cm2/Vs")
print(f"Layer {THICK*1e6:.1f} um, current {CURRENT*1e3:.2f} mA, B {FIELD:.2f} T")
print(f"Warping w: {W:.2f}")
print(f"Contour radius, largest/smallest: {np.sqrt((1+W)/(1-W)):.3f}")
print(f"Part of angles with backward turning: {np.mean(turning_steps(W)<0):.3f}")
print(f"Concavity threshold w = 1/17: {1/17:.4f}")
print(f"Shape factor at w = 0.05 (convex): {shape_formula(0.05):.4f}")
print(f"Shape factor at w = {W}: {shape_formula(W):.4f}")
print(f"Acoustic scattering factor: {R_SCATT:.4f}")
print(f"Hall factor r, formula: {r:.4f}")
print(f"Hall factor r, k-space integral: {r_fine:.4f}")
print(f"Mesh shift of r, coarse to fine: {abs(r_fine-r_coarse):.1e}")
print(f"Warping at which r = 1: {w_unity:.4f}")
print(f"Axial Kane band r, constant/acoustic tau: {axial_r[0]:.4f}, {axial_r[1]:.4f}")
print(f"Axial mixed band r, constant/acoustic tau: {axial_r[2]:.4f}, {axial_r[3]:.4f}")
print(f"Valence band density Nv at 300 K: {band_density(T0):.3e} cm^-3")
print(f"True hole density p: {p:.3e} cm^-3")
print(f"Hall voltage: {v_hall*1e3:.3f} mV")
print(f"Hall density p_H, r taken as 1: {p_hall:.3e} cm^-3")
print(f"Overestimate of holes: {100*(p_hall/p-1):.1f} %")
print(f"Unwarped band p_H: {p/R_SCATT:.3e} cm^-3")
print(f"Unwarped band error: {100*(1/R_SCATT-1):.1f} %")
print(f"Resistivity: {rho:.3f} ohm cm")
print(f"Hall mobility: {mu_hall:.1f} cm2/Vs")
print(f"Fit range: {temps[0]:.0f} to {temps[-1]:.0f} K, {len(temps)} points")
print(f"Fit with r = 1, NA: {na_fit:.3e} cm^-3")
print(f"Fit with r = 1, ND: {nd_fit:.3e} cm^-3")
print(f"Fit with r = 1, EA: {ea_fit:.4f} eV")
print(f"Largest log misfit of that fit: {fit_error:.4f}")
print(f"Free-prefactor NA/r, ND/r: {NA/r:.3e}, {ND/r:.3e} cm^-3")
print(f"Warping onset energy: {ONSET:.3f} eV")
for T, value in onset_r.items():
    print(f"r with warping onset at {T} K: {value:.4f}")
print(f"Impurity/acoustic rate at E = kT: {IMPURITY:.1f}")
print(f"r with ionised impurities: {r_impurity:.4f}")
print(f"Second band share, mobility ratio: {SHARE:.1f}, {RATIO:.1f}")
print(f"r with second band: {r_two:.4f}")
print(f"mu B in the example: {mu_b:.4f}")
print(f"Shape factor change at this field: {shape_lab-shape_formula(W):.1e}")
print(f"Shape factor at mu B = 1 and 10: {shape_one:.4f}, {shape_ten:.4f}")
print(f"Field for mu B = 1: {1/(MU*1e-4):.0f} T")
print(f"p/Nv at 300 K: {p/band_density(T0):.2e}")
print(f"p/Nv at 650 K: {true_curve[-1]/band_density(650.0):.2e}")
print(f"Mean acceptor spacing: {spacing:.1f} nm")
print(f"Acceptor decay length: {decay:.2f} nm")
print("finished without a failed check")
```

Running it gives:

```
Input NA, ND: 1.00e+18, 1.00e+16 cm^-3
Input EA: 0.200 eV; temperature: 300 K
Input masses in plane, along c: 0.6, 1.6 m_e
Acceptor degeneracy: 4
Input drift mobility: 80.0 cm2/Vs
Layer 5.0 um, current 0.10 mA, B 0.50 T
Warping w: 0.18
Contour radius, largest/smallest: 1.200
Part of angles with backward turning: 0.423
Concavity threshold w = 1/17: 0.0588
Shape factor at w = 0.05 (convex): 0.9680
Shape factor at w = 0.18: 0.6563
Acoustic scattering factor: 1.1781
Hall factor r, formula: 0.7732
Hall factor r, k-space integral: 0.7732
Mesh shift of r, coarse to fine: 9.4e-11
Warping at which r = 1: 0.1124
Axial Kane band r, constant/acoustic tau: 1.1393, 1.7739
Axial mixed band r, constant/acoustic tau: 1.0274, 1.1422
Valence band density Nv at 300 K: 1.936e+19 cm^-3
True hole density p: 4.009e+16 cm^-3
Hall voltage: 1.204 mV
Hall density p_H, r taken as 1: 5.184e+16 cm^-3
Overestimate of holes: 29.3 %
Unwarped band p_H: 3.403e+16 cm^-3
Unwarped band error: -15.1 %
Resistivity: 1.946 ohm cm
Hall mobility: 61.9 cm2/Vs
Fit range: 250 to 650 K, 17 points
Fit with r = 1, NA: 1.428e+18 cm^-3
Fit with r = 1, ND: 1.635e+16 cm^-3
Fit with r = 1, EA: 0.1945 eV
Largest log misfit of that fit: 0.0052
Free-prefactor NA/r, ND/r: 1.293e+18, 1.293e+16 cm^-3
Warping onset energy: 0.020 eV
r with warping onset at 150 K: 0.9980
r with warping onset at 300 K: 0.8800
r with warping onset at 600 K: 0.8064
Impurity/acoustic rate at E = kT: 0.3
r with ionised impurities: 0.6808
Second band share, mobility ratio: 0.3, 1.5
r with second band: 0.8039
mu B in the example: 0.0040
Shape factor change at this field: 2.5e-05
Shape factor at mu B = 1 and 10: 0.9728, 0.9997
Field for mu B = 1: 125 T
p/Nv at 300 K: 2.07e-03
p/Nv at 650 K: 7.61e-03
Mean acceptor spacing: 10.0 nm
Acceptor decay length: 0.48 nm
finished without a failed check
```
